# Supercollision and ordinary acoustic cooling of hot carriers in doped graphene

## A large phonon and one defect

Let an electron on the small Fermi circle of doped graphene emit a phonon whose wavevector $\mathbf q$ is much longer than the Fermi wavenumber $k_F$. Without help this is impossible: two states on the circle differ by at most $2k_F$. A defect can absorb the excess momentum, and the phonon may come before or after the defect.

In one valley, in the basis of sublattices A and B, the Hamiltonian is $H=\hbar v\,\boldsymbol\sigma\cdot\mathbf p$, with $\mathbf p$ a wavevector. At the Fermi energy $\mu=\hbar vk_F>0$ the virtual state carries the resolvent

$$G(\mathbf p)=(\mu-\hbar v\,\boldsymbol\sigma\cdot\mathbf p)^{-1}=\frac{\mu+\hbar v\,\boldsymbol\sigma\cdot\mathbf p}{\mu^2-\hbar^2v^2p^2},$$

because $(\boldsymbol\sigma\cdot\mathbf p)^2=p^2$. If the phonon comes first, the virtual wavevector is near $-\mathbf q$; if the defect comes first, it is near $+\mathbf q$. For $q\gg k_F$,

$$G(-\mathbf q)=\frac{\boldsymbol\sigma\cdot\mathbf q}{\hbar vq^2},\qquad G(\mathbf q)=-\frac{\boldsymbol\sigma\cdot\mathbf q}{\hbar vq^2}.$$

Let the phonon couple as a scalar and the defect through a $2\times2$ matrix $W$. The sum of the two orders is

$$WG(-\mathbf q)+G(\mathbf q)W=\frac{[W,\boldsymbol\sigma\cdot\mathbf q]}{\hbar vq^2}. \tag{1}$$

A smooth scalar potential, $W=1$, gives zero. A potential on a single A atom, $W=\mathrm{diag}(1,0)$, does not. With a scalar phonon coupling and scattering within one valley, the cubic cooling law therefore needs a defect matrix that does not commute with $\boldsymbol\sigma\cdot\mathbf q$. For an on-site potential this means one that differs between the sublattices. A potential sharp enough to scatter between valleys is a separate case: the two resolvents then belong to different valleys, (1) does not apply, and even equal potentials on two neighbouring atoms leave a term of order $1/(\hbar vq)$.

## Model and conventions

Power $P$ is per area and positive from electrons at $T_e$ to the lattice at $T$. The electrons are degenerate, $k_BT_e\ll\mu$. Longitudinal acoustic phonons have $\omega=sq$ with $s\ll v$ and couple through $D\,\nabla\cdot\mathbf u$, where $D$ is one effective constant. The mass density is $\rho$. The density of states per spin and valley, and the total, are

$$\nu_1=\frac{k_F}{2\pi\hbar v},\qquad \nu=4\nu_1 .$$

The Bloch–Grüneisen temperature is defined by the largest phonon energy on the Fermi circle, $k_BT_{BG}=2\hbar sk_F$. A definition without the 2 changes the prefactors below.

For sample area $\mathcal A$, a phonon mode has displacement amplitude $\sqrt{\hbar/(2\rho\mathcal A\omega)}$, and the divergence adds a factor $q$. The squared emission element is

$$\frac{D^2q^2\hbar}{2\rho\mathcal A\omega}(N+1)=\frac{g^2\hbar\omega}{\mathcal A}(N+1),\qquad g^2=\frac{D^2}{2\rho s^2},$$

using $q^2=\omega^2/s^2$. Absorption has $N$ in place of $N+1$.

Both cooling channels need the same electron integral. Put $E=\hbar\omega$ and let $n_e$, $n_L$ be Bose functions of $E$ at $T_e$ and $T$. For Fermi functions $f$ at $T_e$,

$$f(\varepsilon)[1-f(\varepsilon-E)]=n_e\,[f(\varepsilon-E)-f(\varepsilon)],$$

and the reverse transition has $n_e+1$ in place of $n_e$. The bracket on the right integrates to $E$. Emission minus absorption is then

$$E\,[n_e(n_L+1)-(n_e+1)n_L]=E(n_e-n_L). \tag{2}$$

It vanishes at $T_e=T$, as detailed balance requires.

## Ordinary cooling

For scattering through angle $\phi$ on the Fermi circle, $q=2k_F\sin(\phi/2)$ and $E=k_BT_{BG}\sin(\phi/2)$. The spinor $\chi=(1,e^{i\varphi})/\sqrt2$ gives the overlap $\cos^2(\phi/2)$. A scalar long-wave phonon keeps spin and valley, so there are four copies. The golden rule contains one $E$ for the energy carried, one from the coupling and one from (2):

$$P_1=4\,\frac{2\pi}{\hbar}\,g^2\nu_1^2\left\langle\cos^2\tfrac{\phi}{2}\;E^3(n_e-n_L)\right\rangle_\phi .$$

Above $T_{BG}$, $n\simeq k_BT/E-\tfrac12$. The constants cancel and $E^3(n_e-n_L)\to E^2k_B(T_e-T)$. Since $\langle\sin^2\tfrac\phi2\cos^2\tfrac\phi2\rangle=\tfrac14\langle\sin^2\phi\rangle=\tfrac18$,

$$P_1=\frac{\pi}{\hbar}g^2\nu_1^2k_B^3T_{BG}^2(T_e-T)
=\frac{\pi}{16}\frac{g^2\nu^2k_B^3}{\hbar}T_{BG}^2(T_e-T). \tag{3}$$

The phonon energy is capped by momentum. Heating the electrons adds to the net number of phonons emitted but not to the largest energy of each.

## The defect amplitude

A potential $U_0$ on one atom has element $(U_0A_c/\mathcal A)\,\chi_A'^*\chi_A$ for an A site, where $A_c$ is the area of the two-atom cell: a normalized state has amplitude $\chi_A\sqrt{A_c/\mathcal A}$ on that atom. Scattering between valleys has the same modulus. Defects of density $n_i$ lie at random on both sublattices, so their rates add.

Let $\varphi,\varphi',\theta$ be the directions of $\mathbf k,\mathbf k',\mathbf q$. The off-diagonal elements of $\boldsymbol\sigma\cdot\mathbf q$ are $qe^{\mp i\theta}$, so (1) gives, within a valley and per unit $U_0A_c$,

$$M=\frac{e^{i(\varphi-\theta)}-e^{i(\theta-\varphi')}}{2\hbar vq},\qquad
|M|^2=\frac{1-\cos(\varphi+\varphi'-2\theta)}{2(\hbar vq)^2}.$$

The defect accepts any recoil, so the three directions are independent and the cosine averages to zero:

$$\langle|M|^2\rangle=\frac{1}{2(\hbar vq)^2}. \tag{4}$$

In the other valley the A–B element of the Hamiltonian is $-\hbar v(p_x+ip_y)$ and the spinor is $(1,-e^{-i\varphi'})/\sqrt2$. The second term of $M$ becomes $-e^{i(\varphi'-\theta)}/(2\hbar vq)$. The interference term now depends on $\varphi-\varphi'$ and again averages to zero, so (4) also holds between valleys. B-site defects give the same by symmetry.

Two points in the use of $G$ need a reason. First, the virtual state $p$ may be occupied. Then the electron in $p$ moves to $k'$ first and $k$ fills $p$ afterwards. For the phonon-first term the original denominator is $\varepsilon_k-E-\varepsilon_p=\varepsilon_{k'}-\varepsilon_p$; the new one is $\varepsilon_p-\varepsilon_{k'}$, and the exchange of two electrons supplies another minus sign. The amplitude is unchanged, and the defect-first term works the same way. Secondly, the phonon energy is dropped from $G$; relative to $\hbar vq$ it is $s/v$.

For $q>2k_F$ the virtual state cannot lie on the Fermi circle, since $|\mathbf k-\mathbf q|\ge q-k_F>k_F$. For $q<2k_F$ it can, and the process is then a real phonon emission with a separate elastic collision, already counted in $P_1$. The supercollision integral is therefore taken over $q>2k_F$. Just above this edge, with $q=(2+\delta)k_F$ and $\mathbf k$ at a small angle $\vartheta$ to $\mathbf q$, the denominator is proportional to $\delta+\vartheta^2$, while the overlap for backscattering is proportional to $\vartheta$. The angular integral of $\vartheta^2/(\delta+\vartheta^2)^2$ grows as $\delta^{-1/2}$, which is integrable.

## The cubic law

The same defects set the elastic rate. Since $|\chi_A'^*\chi_A|^2=\tfrac14$ for every angle, total and transport rates agree. With two final valleys,

$$\frac1\tau=\frac vl=\frac{2\pi}{\hbar}n_i(U_0A_c)^2\,\frac14\,2\nu_1
\;\Rightarrow\;\frac{2\pi}{\hbar}n_i(U_0A_c)^2=\frac{2}{\nu_1\tau}. \tag{5}$$

For the power there are two spins, two initial and two final valleys, hence a factor 8:

$$P_{sc}=8\,\frac{2}{\nu_1\tau}\,g^2\nu_1^2\int\frac{q\,dq}{2\pi}\,\frac{E^3(n_e-n_L)}{2(\hbar vq)^2}
=\frac{8\nu_1g^2}{\tau\hbar^2v^2}\int\frac{dq}{2\pi q}E^3(n_e-n_L).$$

For $T,T_e\gg T_{BG}$ the lower limit may be set to zero. With $dq/q=dE/E$ and

$$\int_0^\infty\frac{x^2dx}{e^x-1}=\sum_{m=1}^{\infty}\int_0^\infty x^2e^{-mx}dx=\sum_{m=1}^\infty\frac{2}{m^3}=2\zeta(3),$$

the power is

$$P_{sc}=\frac{8\zeta(3)}{\pi}\frac{\nu_1g^2k_B^3}{\hbar^2v^2\tau}(T_e^3-T^3).$$

Insert $1/\tau=v/l$ and $1/(\hbar v)=2\pi\nu_1/k_F$, then $\nu_1=\nu/4$:

$$\boxed{P_{sc}=\zeta(3)\,\frac{g^2\nu^2k_B^3}{\hbar\,k_Fl}\,(T_e^3-T^3)} \tag{6}$$

The factor $1/q^2$ from the virtual state cancels the growth of phase space except for a logarithmic measure, and three powers of phonon energy remain. The upper limit is thermal. This is the origin of the cube.

The result is of leading order in $1/(k_Fl)$ and in the defect potential. Its prefactor belongs to single-site defects. For $W=\sigma_z$ within a valley, (1) gives $\langle|M|^2\rangle=2/(\hbar vq)^2$ against a mean elastic square of $\tfrac12$: a ratio of 4, where site defects have $\tfrac12/\tfrac14=2$ in the same units. At equal total elastic rate the power doubles. The $\sigma_z$ scattering probability is $(1-\cos\phi)/2$, so its transport rate is 3/2 of its total rate, and at equal transport rate the factor is 4/3.

## What scalar disorder leaves

For $W=1$ the next order in $k_F/q$ is needed. Define $R\mathbf k=\mathbf k-2\hat{\mathbf q}(\hat{\mathbf q}\cdot\mathbf k)$. Expanding $\mathbf p/p^2$ about $\mp\mathbf q$ gives

$$G(\mathbf k-\mathbf q)+G(\mathbf k'+\mathbf q)\simeq-\frac{2k_F+\boldsymbol\sigma\cdot R(\mathbf k+\mathbf k')}{\hbar vq^2}.$$

With $\mathbf q$ along $x$, the element of the numerator between the two spinors is $k_FS$, where

$$S=1+e^{i(\varphi-\varphi')}-\tfrac12\left(e^{2i\varphi}+e^{-i(\varphi+\varphi')}+e^{i(\varphi+\varphi')}+e^{-2i\varphi'}\right).$$

All six harmonics differ, so $\langle|S|^2\rangle=1+1+4\cdot\tfrac14=3$ and $\langle|M|^2\rangle=3k_F^2/(\hbar^2v^2q^4)$. At equal total elastic rate this is $3(k_F/q)^2$ times the site-defect value. The power integrand loses two powers of $q$, and for linear bands each temperature contributes a term of order $T\ln(T/T_{BG})$ instead of $T^3$. On the lattice, trigonal warping adds to the A–B element a term $\hbar v a_{cc}q^2/4$, with $a_{cc}$ the bond length. It is even in $\mathbf q$ and does not cancel: it leaves $a_{cc}^2q^2/8$ times the site-defect value, a contribution that grows as $T^5$.

The cancellation also relies on the scalar phonon vertex. With a matrix vertex $\Lambda$ and scalar disorder, the sum becomes $[\boldsymbol\sigma\cdot\mathbf q,\Lambda]/(\hbar vq^2)$, which need not vanish. Such a coupling is outside (6).

Numerical angular averages of the full amplitude at $q=200k_F$ test these coefficients. In units of $k_F$ and $\mu$, $q^2\langle|M|^2\rangle$ is 0.5000 for site defects within and between valleys and 2.0001 for $\sigma_z$; $q^4\langle|M|^2\rangle$ is 3.0002 for scalar disorder.

## Which channel wins

Dividing (6) by (3),

$$\frac{P_{sc}}{P_1}=\frac{16\zeta(3)}{\pi}\,\frac{T_e^2+T_eT+T^2}{k_Fl\,T_{BG}^2}. \tag{7}$$

The coupling $D$ cancels. For small heating the bracket is $3T^2$, and the channels are equal at

$$T_*=T_{BG}\sqrt{\frac{\pi k_Fl}{48\zeta(3)}}. \tag{8}$$

This needs both $T_*\gg T_{BG}$ and $k_BT_*\ll\mu$. Since $k_BT_{BG}/\mu=2s/v$, which is 0.04 for the values used below, the window is narrow at every density. As a test of the algebra only, with electron momenta and density of states held at the Fermi level: for $k_Fl=20000$, (8) gives $33.00\,T_{BG}$ and direct golden-rule integration there gives a power ratio of 1.0015; integration at $T_e=30T_{BG}$, $T=15T_{BG}$ gives 1.0009 of (6) and 0.9999 of (3). These temperatures exceed $\mu/k_B$. There the thermal spread of the electrons makes both powers grow as $T^4(T_e-T)$ for small heating, so their ratio saturates, and for $k_Fl$ above roughly $10^3$ the channels do not cross at all.

Density enters the two laws differently. At fixed defect density and strength, (5) gives $1/\tau\propto k_F$, so $k_Fl$ is constant. Then $P_{sc}\propto k_F^2$ and $P_1\propto k_F^4$: lowering the carrier density favours supercollisions as long as the electrons stay degenerate.

In the opposite limit $T_e\gg T\gg T_{BG}$, the laws differ in time as well. The Sommerfeld heat capacity is $C=\gamma T_e$, $\gamma=\pi^2\nu k_B^2/3$. Write $P_{sc}=aT_e^3$ and $P_1=bT_e$. Then

$$\gamma T_e\dot T_e=-aT_e^3\Rightarrow\frac1{T_e(t)}=\frac1{T_e(0)}+\frac{a}{\gamma}t,\qquad
\gamma T_e\dot T_e=-bT_e\Rightarrow T_e(t)=T_e(0)-\frac b\gamma t .$$

Each form holds while its channel dominates, $T_e$ remains well above $T$ and the electrons stay degenerate, $T_e\ll\mu/k_B=25\,T_{BG}$ for $s/v=0.02$. The linear form has little room: the thermal spread treated below already raises $P_1$ by a factor 1.5 at $T_e=5T_{BG}$.

## Worked example

Consider graphene on a non-polar support such as diamond, with rough typical values $v=10^6$ m/s, $s=2\times10^4$ m/s, $\rho=7.6\times10^{-7}$ kg/m² and $D=20$ eV. The carrier density is $3\times10^{11}$ cm$^{-2}$, the sharp-defect mean free path 500 nm, $T=60$ K and $T_e=120$ K. Then $k_F=0.0971$ nm$^{-1}$, $\mu=63.9$ meV, $T_{BG}=29.66$ K and $k_Fl=48.54$.

With $g^2=0.1054$ eV nm$^2$ and $\nu=0.0939$ eV$^{-1}$nm$^{-2}$, the coefficient in (6) is $3.585\times10^{-3}$ W m$^{-2}$K$^{-3}$, and that in (3) is 25.01 W m$^{-2}$K$^{-1}$. Therefore

$$P_{sc}=3.585\times10^{-3}(120^3-60^3)=5.42\times10^3\ \text{W/m}^2=5.42\ \text{nW/µm}^2,$$

$$P_1=25.01\times60=1.50\times10^3\ \text{W/m}^2=1.50\ \text{nW/µm}^2 .$$

Equation (7) gives $(6.122/48.54)(25200/29.66^2)=3.61$. The crossover (8) is 48 K, or $1.6T_{BG}$, too close to $T_{BG}$ to be more than an estimate.

The temperatures are only two and four times $T_{BG}$, so the asymptotic laws need a check. With the electron momenta kept on the Fermi circle, integration over the actual phonon energies gives 5.56 and 1.49 nW/µm², a ratio of 3.72. The supercollision value exceeds (6) although momenta below $2k_F$ are removed, so the full squared amplitude must exceed its asymptotic form over part of the remaining range. Scalar disorder of the same total elastic rate would give 0.18 nW/µm², about 3% of the sharp-defect power. This last figure is good only to some tens of per cent, because what survives the cancellation is of order $2\mu=128$ meV, and the electron and phonon energies neglected beside it are of order $k_BT_e=10$ meV. It also holds for linear bands only: the warping term $a_{cc}^2q^2/8$ adds a further share of about 2%.

## Size of the neglected effects

The mean phonon wavevector, weighted by $E^2(n_e-n_L)$, is 2.26 nm$^{-1}$, or $23k_F$, and the virtual energy $\hbar vq$ is 1.5 eV. The linear bands are thus used far from the Fermi level. Nearest-neighbour tight-binding energies in the virtual state multiply $P_{sc}$ by 1.05. The linear energy dependence of the density of states, at fixed carrier density, multiplies it by 0.96.

Ordinary cooling is more sensitive to the thermal spread of the electrons. An electron of energy $\varepsilon$ contributes to $P_1$ in proportion to $\varepsilon^4$: two powers come from the densities of states and two from $q^2$. At fixed carrier density the square of the chemical potential falls from $\mu^2$ to $\mu^2(1-a)$, with $a=\pi^2(k_BT_e/\mu)^2/3=0.086$. The thermal average of $\varepsilon^4/\mu^4$ is then $1+4a-\tfrac45a^2=1.34$. Together with the two factors for $P_{sc}$, this lowers the power ratio in the example from 3.72 to about 2.8, so supercollisions still dominate.

A phonon may also be emitted between two scatterings at the same defect. This needs the site-diagonal part of $\int G(\mathbf p-\mathbf q)G(\mathbf p)$ over both valleys. At large $q$ the angular average of $\mathbf p\cdot(\mathbf p-\mathbf q)/|\mathbf p-\mathbf q|^2$ is 1 for $p>q$ and 0 for $p<q$, which leaves $\ln(\Lambda/q)/(\pi\hbar^2v^2)$, with $\Lambda^2=2\pi/A_c$ fixed by the number of states. The term has no angular phase and does not interfere with $M$ on average. Its relative contribution is $y^2/2$, $y=U_0A_cq\ln(\Lambda/q)/(\pi\hbar v)$. For $U_0=5$ eV this estimate adds about 9%. It keeps only the logarithm and drops the constant beside it, so the true share is known only to be roughly a tenth.

If $D$ were a bare scalar potential, static random-phase screening with mean dielectric constant 3.3 would multiply $P_{sc}$ by 0.24 and $P_1$ by 0.12, which roughly doubles their ratio. These factors must not be applied to a $D$ that already includes screening. With a coupling of 10 eV/Å, zone-centre optical phonons at 196 meV carry roughly 0.003 nW/µm² here. Zone-edge optical phonons, near 160 meV, are not computed; their Bose factor at $T_e$ is about 30 times larger, so with a similar coupling they would carry of order 0.1 nW/µm², still small beside $P_{sc}$.

## Use for real samples

The length $l$ in (6) is that of atomically sharp defects. Charged impurities produce mostly smooth potentials: they shorten the measured mean free path but add little to $P_{sc}$. If sharp defects supply a fraction $\eta$ of the total scattering rate, inserting the measured $l$ overestimates (6) by $1/\eta$, apart from the difference between total and transport rates.

The example's sharp defects alone would limit the mobility to about $8\times10^4$ cm²/Vs, high for graphene on an ordinary oxide. With $U_0=5$ eV this takes $2.6\times10^{13}$ defects per cm², or 0.7% of the atoms, which is far more than in good material. Vacancies and bonded adatoms scatter more strongly, so fewer are needed for the same $l$, but then the weak-potential step fails. For a vacancy $U_0$ is replaced by a scattering amplitude of size about $\pi\hbar^2v^2/[\mu A_c\ln(\Lambda/k_F)]$, so $y\approx(q/k_F)\ln(\Lambda/q)/\ln(\Lambda/k_F)\approx8$ in the example. Emission between two scatterings at the same defect then dominates: the power is about 30 times (6) at the same $l$ and rises faster than $T^3$. Equation (6) must not be used for such defects.

Both powers vary as $D^2$: a change from 20 to 10 eV divides each by four and leaves (7) unchanged. Polar supports add surface-phonon cooling, free-standing sheets add flexural modes, and short devices lose heat to their contacts. None of these is included, and their size must be found for the device in question. The complete list of computed values is in the numerical output.

## Values computed for the example and the checks

```
Fermi velocity v = 1.00e+06 m/s; sound speed s = 2.00e+04 m/s
mass density = 7.60e-07 kg/m^2; D = 20.0 eV
carrier density = 3.00e+11 cm^-2
sharp-defect mean free path l = 500 nm
lattice T = 60 K; electron T_e = 120 K
Fermi wavenumber kF = 0.0971 nm^-1
Fermi energy = 63.9 meV
kB T_e / Fermi energy = 0.162
total density of states nu = 9.390e+12 eV^-1 cm^-2
g^2 = 1.0541e-01 eV nm^2
T_BG = 29.66 K; kF l = 48.54
mobility limit from sharp defects = 7.825e+04 cm2/Vs
zeta(3) = 1.20206; 16 zeta(3)/pi = 6.1220
site defect, q^2 mean|M|^2: same valley 0.5000, other 0.5000
sigma_z defect, q^2 mean|M|^2 = 2.0001
scalar defect, q^4 mean|M|^2 = 3.0002 (units of kF, mu)
direct/formula at T_e=30 T_BG, T=15 T_BG: P_sc 1.0009, P_1 0.99991
direct/formula at T_e=60 T_BG, T=20 T_BG: P_sc 1.0003, P_1 0.99997
clean case kF l = 20000: T*/T_BG = 33.00, direct ratio 1.0015
P_sc coefficient = 3.5847e-03 W m^-2 K^-3
P_1 coefficient = 2.5006e+01 W m^-2 K^-1
P_sc formula = 5.420 nW/um2 = 5.4200e+03 W/m^2
P_1 formula = 1.500 nW/um2 = 1.5003e+03 W/m^2
ratio P_sc/P_1 formula = 3.613
small-heating crossover T* = 48.2 K = 1.63 T_BG
P_sc full integral (q > 2kF) = 5.559 nW/um2
P_1 full integral = 1.493 nW/um2
ratio of full integrals = 3.724
scalar disorder, same elastic rate = 0.1779 nW/um2
scalar/sharp power = 0.0320
on-site potential U0 = 5.0 eV; defect density = 2.602e+13 cm^-2
defects per carbon atom = 0.681 percent
mean phonon q = 2.264 nm^-1 = 23.3 kF
mean phonon energy = 29.80 meV
virtual-state energy hbar v q = 1.490 eV
neglected: linear density of states, factor on P_sc = 0.959
neglected: tight-binding bands, factor on P_sc = 1.048
neglected: repeated scattering, added share of P_sc = 0.086
support: mean dielectric constant = 3.3; coupling alpha = 0.663
neglected: bare scalar screening, factor on P_sc = 0.240, on P_1 = 0.115
optical phonon energy = 196 meV; coupling = 10 eV/angstrom
neglected: optical-phonon power (rough) = 3.21e-03 nW/um2
```
